# The gel point of silicic acid with equally reactive hydroxyl groups

Etching silicon nitride in hot phosphoric acid releases silicic acid, Si(OH)$_4$, into the bath. Two hydroxyl groups on different silicon atoms can condense,

$$\mathrm{SiOH+HOSi\;\rightarrow\;SiOSi+H_2O},$$

and leave an oxygen bridge between the two atoms. As bridges accumulate, the molecules grow, and at some point one molecule may span the whole liquid: a gel. The problem is to find how far the reaction must go for this to happen.

Start from $N$ monomers, hence $4N$ hydroxyl groups, with $N$ very large. The conversion $p$ is the fraction of these original groups that has gone into bridges. The ideal model assumes that

1. every unreacted group is equally reactive, whatever has happened to its neighbours;
2. finite molecules contain no rings;
3. the liquid is well mixed, so that distance plays no part.

Parts (a) to (e) treat this model. Parts (f) to (h) relax its assumptions and apply the result to an etch bath.

## (a) Count the molecules

**How many free groups has a molecule with $n$ silicon atoms, and how many molecules are there at conversion $p$? Can the mean number of Si per molecule locate the gel point?**

Without rings, each new bridge joins two separate pieces into one. Building one molecule from $n$ monomers therefore takes $n-1$ bridges. Each bridge uses two groups, so the molecule keeps

$$4n-2(n-1)=2n+2$$

free groups. In the whole liquid $4Np$ groups have reacted, which makes $2Np$ bridges. Each has lowered the number of molecules by one, which leaves $N(1-2p)$ molecules. The mean number of Si per molecule is

$$\bar n=\frac{N}{N(1-2p)}=\frac1{1-2p}.$$

This grows without limit only as $p\to 1/2$. That value is not the gel point, however. The mean counts every molecule once, so many small molecules can hide a few huge ones. The count also assumes that no bridge closes a ring, and an infinite molecule does contain rings. A quantity that gives large molecules more weight is needed.

## (b) Find the gel point

**Pick a silicon atom at random. What is the mean size $X$ of the molecule it belongs to, and at what conversion does $X$ diverge?**

Let $N_n$ be the number of $n$-mers divided by $N$. A randomly picked Si lies in an $n$-mer with probability $nN_n$, so

$$X=\sum_n n\,(nN_n)=\sum_n n^2N_n ,\qquad \sum_n nN_n=1 .$$

This is the weight-average number of Si per molecule.

Below the gel point, equal reactivity means that every pair of free groups on different molecules is equally likely to react next. Beyond it, the model also lets groups within the infinite molecule react with each other, with the same likelihood per pair. The reacted groups are then a random selection, paired at random. In an infinite liquid each group of the chosen Si has reacted with probability $p$, independently of the others. The chosen Si thus has $4p$ bridged neighbours on average.

A neighbour is different, because one of its four groups is already used by the bridge through which it was reached. Its three other groups have each reacted with probability $p$, so it leads to $3p$ further Si on average. The $k$th generation contains $4p(3p)^{k-1}$ Si on average. For $3p<1$ the geometric series converges:

$$X=1+4p\sum_{k=1}^{\infty}(3p)^{k-1}=1+\frac{4p}{1-3p}=\frac{1+p}{1-3p}.$$

It diverges at

$$\boxed{p_c=\tfrac13}.$$

The three in the denominator is the four groups of silicic acid minus the one used on arrival. For $f$ groups the same argument gives $p_c=1/(f-1)$. With $f=2$ this is $p_c=1$: chains without branches become infinite only at complete reaction.

The formula gives $X=3$ at $p=0.20$, $X=5$ at $p=0.25$ and $X=33$ at $p=0.32$. At $p=1/3$ itself the ordinary mean of part (a) is still just $\bar n=3$.

## (c) Beyond the gel point

**Show that an infinite molecule exists for $p>1/3$, and find the fraction $G$ of all Si that belongs to it.**

Let $s$ be the probability that a given group leads to no infinite branch. The group may be unreacted, with probability $1-p$. Otherwise it leads to a Si whose three other groups must all lead to finite branches, with probability $s^3$. Hence

$$s=1-p+ps^3 .$$

Rearranging and factoring gives

$$p(s^3-1)-(s-1)=(s-1)\left[p(s^2+s+1)-1\right]=0 .$$

One root is $s=1$. The bracket gives $s^2+s+1-1/p=0$, whose positive root is

$$s=\frac{-1+\sqrt{4/p-3}}2 .$$

To choose between them, let $s_k$ be the probability that the branch has ended within $k$ generations. Then $s_0=0$ and $s_{k}=1-p+ps_{k-1}^3$. The right side increases with $s_{k-1}$, so the sequence rises from zero and cannot pass the first root it meets. Thus $s$ is the smaller root. The second root lies below 1 when $\sqrt{4/p-3}<3$, that is, when $p>1/3$.

A Si belongs to the finite part if all four of its groups lead to finite branches, so

$$G=1-s^4 .$$

For $p\le1/3$, $s=1$ and $G=0$. At the threshold itself the mean size is infinite, but the gel holds no finite fraction of the Si. Just above it, put $p=1/3+\varepsilon$ and $s=1-\delta$. To first order the bracket gives $3-3\delta=1/p=3-9\varepsilon$, so $\delta=3\varepsilon$ and $G\simeq4\delta=12\varepsilon$. The gel fraction starts continuously but steeply.

At $p=0.40$, $s=(-1+\sqrt7)/2=0.823$ and $G=0.54$. At $p=0.45$ the finite molecules hold only 0.26 of the Si. At $p=1$, $s=0$ and everything is gel.

## (d) The distribution of sizes

**Find $N_n$, and show what singles out $p=1/3$ in it.**

Give each Si a factor $x$, so that the power of $x$ counts silicon atoms. Let $g(x)$ be the generating function for the size of a branch entered through a bridge, and $W(x)=\sum_n nN_nx^n$ that for the molecule of a random Si. With $\phi(g)=1-p+pg$ for one group,

$$g=x\,\phi(g)^3,\qquad W=x\,\phi(g)^4 .$$

Write $[x^m]$ for the coefficient of $x^m$. For any power series $H(g)$, the coefficient follows from a contour integral around zero and the substitution $x=g/\phi^3$:

$$m[x^m]H=\frac1{2\pi i}\oint\frac{H'(g)\,g'(x)\,dx}{x^m}
=\frac1{2\pi i}\oint\frac{H'(g)\,\phi^{3m}}{g^m}\,dg=[g^{m-1}]\,H'\phi^{3m}.$$

Take $H=\phi^4$, $H'=4p\phi^3$ and $m=n-1$. For $n\ge2$,

$$nN_n=\frac{4p}{n-1}[g^{n-2}]\phi^{3n}
=\frac{4p}{n-1}\,\frac{(3n)!}{(n-2)!\,(2n+2)!}\,p^{n-2}(1-p)^{2n+2}.$$

Dividing by $n$ and combining the factorials gives

$$N_n=\frac{4\,(3n)!}{n!\,(2n+2)!}\,p^{n-1}(1-p)^{2n+2}.$$

For $n=1$ this gives $(1-p)^4$, the probability that all four groups are free, as it should. The powers show the $n-1$ bridges and $2n+2$ free groups of part (a).

For large $n$, use $m!\simeq\sqrt{2\pi m}\,(m/e)^m$ and $(2n+2)!\simeq4n^2(2n)!$. Then $(3n)!/[n!(2n)!]\simeq\sqrt{3/(4\pi n)}\,(27/4)^n$, and

$$N_n\simeq\sqrt{\frac3{4\pi}}\;\frac{(1-p)^2}{p}\;n^{-5/2}\left[\frac{27}{4}\,p(1-p)^2\right]^n .$$

The derivative of $p(1-p)^2$ is $(1-p)(1-3p)$, so its maximum on $0<p<1$ is $4/27$ at $p=1/3$. Elsewhere the bracket is below 1 and cuts off large molecules exponentially. At $p=1/3$ it equals 1 and the power law $n^{-5/2}$ remains. Then $\sum nN_n$ converges, but $\sum n^2N_n$, with terms falling as $n^{-1/2}$, diverges. Above the gel point the cutoff returns because the gel has taken up the largest molecules.

## (e) The same point from the reaction rate

**Let the reaction run from pure monomer. Derive $X$ without the branching argument, and find when the gel forms.**

Count everything per original Si, and choose the time unit so that bridges form at the rate $h^2/2$, where $h=4(1-p)$ is the number of free groups. The half avoids counting a pair twice. Each bridge uses two groups, so $d(4p)/dt=h^2$, or

$$\frac{dp}{dt}=4(1-p)^2,\qquad \frac{p}{1-p}=4t .$$

When an $n$-mer joins an $m$-mer, $\sum n^2N_n$ changes by $(n+m)^2-n^2-m^2=2nm$. Such pairs join in proportion to their free groups, so below the gel point

$$\frac{dX}{dt}=\frac12\sum_{n,m}N_nN_m(2n+2)(2m+2)\,2nm
=\left[\sum_n n(2n+2)N_n\right]^2=(2X+2)^2 .$$

Put $Y=2X+2$, which starts at 4. Then $dY/dt=2Y^2$ and $1/Y=1/4-2t$. The size diverges at $t=1/8$, where $p/(1-p)=1/2$ and therefore $p=1/3$. Inserting $8t=2p/(1-p)$ gives

$$Y=\frac{4}{1-8t}=\frac{4(1-p)}{1-3p},\qquad X=\frac Y2-1=\frac{1+p}{1-3p},$$

as in part (b). Half conversion needs $4t=1$, so the ideal gel forms at half the time needed for $p=1/2$.

## (f) Unequal reactivity

**Suppose each bridge on a Si multiplies the reactivity of its remaining groups by $r$. How does the gel point move?**

A Si with $i$ bridges now has total reactivity $w_i=(4-i)r^i$. Describe a molecule by a column vector $\mathbf n$ whose entries $n_i$ count its Si with $i$ bridges, $i=0,\dots,4$. Per original Si, define the sums over molecules

$$a_i=\sum n_i,\qquad M_{ij}=\sum n_in_j,\qquad S=\sum_iw_ia_i .$$

Let $\mathbf m_i$ be column $i$ of $M$, and let $\boldsymbol\delta_i$ have $-1$ at position $i$ and $+1$ at $i+1$. It records what one new bridge does to a Si. Bridges form at rate $S^2/2$ and change two Si each, so

$$\frac{d\mathbf a}{dt}=S\sum_iw_ia_i\boldsymbol\delta_i .$$

If type $i$ in molecule $A$ joins type $j$ in molecule $B$, the new vector is $\mathbf u+\mathbf v$, with $\mathbf u=\mathbf n^A+\boldsymbol\delta_i$ and $\mathbf v=\mathbf n^B+\boldsymbol\delta_j$. The change in $M$ is

$$(\mathbf u\mathbf u^T-\mathbf n^A\mathbf n^{A\,T})+(\mathbf v\mathbf v^T-\mathbf n^B\mathbf n^{B\,T})+\mathbf u\mathbf v^T+\mathbf v\mathbf u^T .$$

Weight this by $\tfrac12w_in_i^Aw_jn_j^B$ and sum. The two brackets contribute equally, as do the two cross terms:

$$\frac{dM}{dt}=S\sum_iw_i\left(\mathbf m_i\boldsymbol\delta_i^T+\boldsymbol\delta_i\mathbf m_i^T+a_i\boldsymbol\delta_i\boldsymbol\delta_i^T\right)+\mathbf V\mathbf V^T,\quad
\mathbf V=\sum_iw_i(\mathbf m_i+a_i\boldsymbol\delta_i).$$

These equations are closed. The conversion is $p=\sum_i ia_i/4$, and $X$ is the sum of all entries of $M$. I integrated them numerically from pure monomer with a high-order Runge–Kutta method until $X=10^6$, and took $p$ there as the gel point:

- $r=0.3$: $p_c=0.446$;
- $r=1$: $p_c=0.333$;
- $r=3$: $p_c=0.112$.

The dimer shows the tendency. Its reactivity is $2w_1=6r$, against 4 for a monomer. The ratio is 0.45 for $r=0.3$, 1.5 for $r=1$ and 4.5 for $r=3$. Bridges that activate their surroundings thus direct further reaction to molecules that have already grown. At $p=0.05$ the mean size $X$ is 1.38 for $r=3$ against 1.24 for $r=1$. One third is therefore not a lower bound on the gel point.

## (g) Rings and blocked groups

**First let rings or cages form, and then let them join at random. Where is the gel point? What if some groups are permanently blocked?**

Let each closed unit contain $m$ Si, each with $k$ open groups. The unit has $mk$ open groups. If a fraction $q$ of them reacts, with no rings between units, a unit reached through one bridge leads to $(mk-1)q$ others. The threshold is $q_c=1/(mk-1)$. Each Si has also spent $4-k$ groups inside its unit, so the overall conversion is

$$p_c=\frac14\left(4-k+\frac{k}{mk-1}\right).$$

For a ring of four Si, $m=4$ and $k=2$, which gives $p_c=(2+2/7)/4=4/7\simeq0.571$. For a cubic cage, $m=8$ and $k=1$, which gives $p_c=(3+1/7)/4=11/14\simeq0.786$. Ring closure uses up groups without joining separate molecules: three bridges already connect four Si, and the fourth adds conversion but no size.

Now return to monomers without rings, and let a random fraction $c$ of all groups be blocked by caps that attach at one end only. A Si reached through a bridge still has three other groups, each bridged with probability $p$. The condition remains $p>1/3$, with $p$ counted over all original groups. At most $1-c$ can form bridges, so no gel is possible for $c\ge2/3$. Phosphoric acid has several hydroxyl groups and might link two Si, so it need not act as such a cap.

## (h) A hot phosphoric acid bath

**Take a nitride etch bath at 433 K with 100 ppm of dissolved Si by weight, density 1.6 g/cm$^3$ and 15 % water by weight. Does the ideal gel point apply?**

These are rough typical values. The concentrations are

$$[\mathrm{Si}]=\frac{10^{-4}\times1600}{28.09}=0.00570\ \mathrm{mol/L},\qquad
[\mathrm{H_2O}]=\frac{0.15\times1600}{18.02}=13.3\ \mathrm{mol/L}.$$

The initial hydroxyl concentration on Si is $h_0=4[\mathrm{Si}]=0.0228$ mol/L.

**Hydrolysis.** Water also breaks bridges, so the reaction may stop before $p=1/3$. At equilibrium $[\mathrm{SiOSi}]=ph_0/2$ and $[\mathrm{SiOH}]=(1-p)h_0$. With concentrations in place of activities, a rough step in so concentrated an acid,

$$K=\frac{[\mathrm{SiOSi}][\mathrm{H_2O}]}{[\mathrm{SiOH}]^2}=\frac{p}{2(1-p)^2}\,\frac{[\mathrm{H_2O}]}{h_0}.$$

At $p=1/3$ the first factor is $3/8$, so the bath needs $K\simeq219$. With $k_BT=0.0373$ eV, the free energy per bridge must be

$$\Delta G=-k_BT\ln K\simeq-0.20\ \mathrm{eV}$$

or more negative, with 1 mol/L as the standard state of every species, water included. A value that refers to pure liquid water cannot be compared with it directly. This is a requirement, not a value for silica. Water released by the reaction is negligible beside the water already present.

**Ring closure.** Consider a chain of four Si, with neighbours $b=0.31$ nm apart (a rough value) and freely jointed. How densely does one end populate the space near the other? After two steps the distance $\rho$ obeys $\rho^2=2b^2(1+\cos\theta)$, with $\cos\theta$ uniform between $-1$ and 1. Its probability density is $\rho/(2b^2)$ for $\rho<2b$, or $1/(8\pi b^2\rho)$ per volume. The third step averages this over a sphere of radius $b$ centred on the end point. The average of $1/\rho$ over a sphere that encloses the origin is $1/b$, as for the potential inside a charged shell. Hence, up to a separation $b$, the end density is

$$\frac1{8\pi b^3}=1.34\ \mathrm{nm^{-3}}.$$

The liquid contains only 0.00343 Si per nm$^3$, or one Si per cube of side 6.6 nm. The far end of the chain offers three free groups and each other monomer four. For a free group on the end Si, the ratio of ring closure to joining is therefore about

$$\frac{3\times1.336}{4\times0.00343}\sim 300 .$$

For the whole chain, whose ten free groups can all join other molecules, the ratio is about 90. Bond angles and the orientation of the groups are left out, so these are orders of magnitude. The ratio falls as the inverse of the concentration and would reach 1 at a Si concentration of the order of 1 mol/L.

**Reading the result.** In this bath the estimate speaks clearly against the no-ring assumption. The preformed units of part (g) give two examples of how rings can move the gel point: from 0.33 to 0.57 for four-rings and to 0.79 for cubic cages. Other units give other values. Even those values neglect rings between units, which dilution also favours. Unequal reactivity can move the point either way, and hydrolysis may keep the conversion below any of these values. One third is thus the reference for ideal random branching, not a prediction of when this bath gels. Nor does it set a limit for redeposition of oxide on the wafer, since growth on a surface needs no infinite molecule in the liquid.

Numerical values quoted here were computed with a short program.
